# The silicon conduction minimum along Γ–X in an empirical pseudopotential: test program

```python
# Empirical pseudopotential of silicon, Hartree atomic units.
# H(G,G') = u|k+G|^2 delta + V_N cos(pi(h+k+l)/4); k, G in units g = 2pi/a, u = g^2/2,
# (h,k,l) = G-G', N = h^2+k^2+l^2, V3,V8,V11 = -0.21,0.04,0.08 Ry, a = 5.43 angstrom.
# Under test: band 5 on k=(kappa,0,0) has its minimum inside the zone, at kappa0 = -<h>,
# because glide M and inversion I anticommute at X (paired levels, slopes +-v).
# Also: six-wave estimate delta = w, indirect gap, k.p masses, basis convergence.
import numpy as np
from scipy.constants import physical_constants as pc
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize_scalar

eV = pc['Hartree energy in eV'][0]
Ry = pc['Rydberg constant times hc in eV'][0] / eV
a = 5.43e-10 / pc['Bohr radius'][0]
g = 2 * np.pi / a
u = g * g / 2
FF = {3: -0.21 * Ry, 8: 0.04 * Ry, 11: 0.08 * Ry}
r = np.arange(-10, 11)
Z3 = np.array(np.meshgrid(r, r, r, indexing='ij')).reshape(3, -1).T
FCC = Z3[(Z3[:, 0] % 2 == Z3[:, 1] % 2) & (Z3[:, 1] % 2 == Z3[:, 2] % 2)]

def gset(centre, cut, lat=FCC):
    return lat[((lat + np.array(centre))**2).sum(1) <= cut + 1e-9]

def shell_values(d, ff):
    n2 = (d**2).sum(-1)
    t = np.zeros(max(n2.max(), 12) + 1)
    for n, v in ff.items():
        t[n] = v
    return t[n2]

def vmat(G):
    d = G[:, None] - G[None]
    return shell_values(d, FF) * np.cos(np.pi * d.sum(-1) / 4)

def ham(k, G, V):
    return V + np.diag(u * ((G + np.array(k, float))**2).sum(1))

def low(k, G, V, n=8):
    return eigh(ham(k, G, V), eigvals_only=True, subset_by_index=[0, n - 1])

def min5(G, V, lo=0.6, hi=0.95, tol=1e-6):
    s = minimize_scalar(lambda x: low([x, 0, 0], G, V, 5)[4], bounds=(lo, hi),
                        method='bounded', options={'xatol': tol})
    return s.x, s.fun

def glide(G):
    idx = {tuple(x): i for i, x in enumerate(G)}
    M = np.zeros((len(G), len(G)))
    for i, (h, k, l) in enumerate(G):
        M[i, idx[(h, -k, l)]] = 1 - 2 * (((h + l) // 2) % 2)
    return M

print(f"a = {a:.5f} bohr, cell volume = {a**3/4:.3f} bohr^3")
print(f"g = {g:.6f} 1/bohr, u = {u:.6f} Ha")
print("V3, V8, V11 = %.4f %.4f %.4f Ha" % (FF[3], FF[8], FF[11]))

# reciprocal lattice from inversion versus the parity rule
A = a / 2 * np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]], float)
B = 2 * np.pi * np.linalg.inv(A).T
allG = np.rint(Z3 @ B / g).astype(int)
assert np.allclose(allG, Z3 @ B / g, atol=1e-10)
assert {tuple(x) for x in allG if x @ x <= 20} == {tuple(x) for x in gset([0, 0, 0], 20)}
ns, cs = np.unique((gset([0, 0, 0], 20)**2).sum(1), return_counts=True)
print("shell N:count =", " ".join(f"{n}:{c}" for n, c in zip(ns, cs)))

# structure and form factor: FFT of a real-space lattice sum of Gaussian atoms
n, sig = 16, 1.2
f = np.arange(n) / n
pts = np.array(np.meshgrid(f, f, f, indexing='ij')).reshape(3, -1).T @ A
tau = a * np.ones(3) / 8
Vr = np.zeros(len(pts))
for m in Z3[np.abs(Z3).max(1) <= 2]:
    for s in (1, -1):
        Vr += np.exp(-((pts - m @ A - s * tau)**2).sum(1) / (2 * sig**2))
VG = np.fft.fftn(Vr.reshape(n, n, n)) / n**3
for hkl in gset([0, 0, 0], 12):
    m = np.rint(A @ (g * hkl) / (2 * np.pi)).astype(int) % n
    form = 2 / (a**3 / 4) * (2 * np.pi * sig**2)**1.5 * np.exp(-g * g * (hkl @ hkl) * sig**2 / 2)
    assert abs(VG[tuple(m)] - form * np.cos(np.pi * hkl.sum() / 4)) < 1e-10

# 8-atom cubic cell, junk form factors on forbidden shells, versus folded fcc spectra
kk = np.array([0.31, 0.17, 0.05])
Gs = gset(kk, 20, Z3)
d = Gs[:, None] - Gs[None]
base = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
S = sum(np.exp(-2j * np.pi * (d @ p)) for p in np.vstack([base, base + .25])) / 8
junk = dict(FF)
junk.update({N: 0.05 for N in (1, 2, 4, 5, 6, 9, 10)})
Esc = eigh(ham(kk, Gs, shell_values(d, junk) * S), eigvals_only=True)
fold = []
for K in np.vstack([np.zeros(3), np.eye(3)]):
    Gk = gset(kk + K, 20)
    fold += list(eigh(ham(kk + K, Gk, vmat(Gk)), eigvals_only=True))
assert len(fold) == len(Esc) and np.abs(np.sort(fold) - Esc).max() < 1e-10

# production basis, scan, minimum by two roads
G = gset([0, 0, 0], 59)
V = vmat(G)
EG = low([0, 0, 0], G, V)
top = EG[3]
assert EG[3] - EG[1] < 1e-10 and EG[1] - EG[0] > 0.1 and EG[4] - EG[3] > 0.01
print(f"basis N<=59: {len(G)} waves; valence top = {top:.6f} Ha (zero below)")
print("Gamma 1-8 (Ha):", " ".join(f"{e-top:.5f}" for e in EG))
print("L 1-8 (Ha):", " ".join(f"{e-top:.5f}" for e in low([.5, .5, .5], G, V)))
ks = np.linspace(0, 1, 41)
scan = np.array([low([x, 0, 0], G, V, 6) for x in ks]) - top
for i in (0, 4, 8, 12, 16, 20, 24, 28, 30, 32, 34, 36, 38, 40):
    print(f"kappa = {ks[i]:.3f}: E4, E5, E6 = {scan[i,3]:.5f} {scan[i,4]:.5f} {scan[i,5]:.5f} Ha")
im = scan[:, 4].argmin()
assert 0 < im < 40

def velocity(x):
    c = eigh(ham([x, 0, 0], G, V), subset_by_index=[4, 4])[1][:, 0]
    return g * (c**2 @ (G[:, 0] + x))

fd = (low([.7 + 1e-4, 0, 0], G, V)[4] - low([.7 - 1e-4, 0, 0], G, V)[4]) / (2e-4 * g)
assert abs(fd - velocity(0.7)) < 1e-7 and abs(fd) > 1e-2
print(f"dE5/dk at kappa=0.7: formula {velocity(0.7):.6f}, difference {fd:.6f} Ha bohr")
k0 = brentq(velocity, ks[im - 1], ks[im + 1], xtol=1e-11)
kdir, Edir = min5(G, V, ks[im - 1], ks[im + 1], 1e-8)
E, U = eigh(ham([k0, 0, 0], G, V))
c = U[:, 4]
assert abs(k0 - kdir) < 1e-5 and abs(E[4] - Edir) < 1e-9
assert abs(kdir + c**2 @ G[:, 0]) < 1e-5
par = c @ glide(G) @ c
assert par > 1 - 1e-9
gap = E[4] - top
print(f"kappa0 = {k0:.4f} (root), {kdir:.4f} (direct); k0 = {k0*g:.5f} 1/bohr")
print(f"indirect gap = {gap:.6f} Ha = {gap*eV:.4f} eV")
print(f"direct gap at Gamma = {EG[4]-top:.6f} Ha = {(EG[4]-top)*eV:.4f} eV")
four = (G[:, 0] == -1) & ((G**2).sum(1) == 3)
print(f"weights: G=0 {c[(G**2).sum(1)==0][0]**2:.4f}, four (-1,+-1,+-1) {c[four]@c[four]:.4f}")
print(f"glide eigenvalue = {par:.4f}, <h> = {c**2 @ G[:,0]:.4f}")

# masses: k.p sum versus finite differences
q = g * (G + np.array([k0, 0, 0]))
oth = np.arange(len(G)) != 4
for ax, name in ((0, 'm_l'), (1, 'm_t')):
    p = U.T @ (q[:, ax] * c)
    inv = 1 + 2 * np.sum(p[oth]**2 / (E[4] - E[oth]))
    st = np.zeros(3)
    st[ax] = 1e-3 / g
    kc = np.array([k0, 0, 0])
    num = (low(kc + st, G, V)[4] + low(kc - st, G, V)[4] - 2 * E[4]) / 1e-6
    assert inv > 0 and abs(num / inv - 1) < 1e-3
    print(f"{name} = {1/inv:.4f} m_e (k.p), {1/num:.4f} m_e (difference)")

# symmetry at X in a basis centred on X
X = np.array([1., 0, 0])
GX = gset(X, 60)
VX = vmat(GX)
HX = ham(X, GX, VX)
M = glide(GX)
idx = {tuple(x): i for i, x in enumerate(GX)}
I = np.zeros_like(M)
for i, (h, k, l) in enumerate(GX):
    I[i, idx[(-2 - h, -k, -l)]] = 1
Hd = ham([0.63, 0, 0], GX, VX)
assert np.abs(M @ Hd - Hd @ M).max() < 1e-12 and np.abs(I @ Hd - Hd @ I).max() > 0.1
assert np.abs(I @ HX - HX @ I).max() < 1e-12 and np.abs(I @ M + M @ I).max() == 0
EX, UX = eigh(HX)
assert np.abs(EX[0::2] - EX[1::2]).max() < 1e-10 and EX[6] - EX[5] > 1e-2
qx = g * (GX[:, 0] + 1.0)
P = UX[:, 4:6]
sl = np.linalg.eigvalsh(P.T @ (qx[:, None] * P))
e = low([1 - 1e-4 / g, 0, 0], GX, VX)
assert abs(sl.sum()) < 1e-9 and sl[1] > 1e-2
assert abs((e[5] - e[4]) / 2e-4 - sl[1]) < 1e-5 and e[4] < EX[4]
assert abs(EX[4] - top - scan[40, 4]) < 1e-4
print(f"X basis {len(GX)} waves; X 1-8 (Ha):", " ".join(f"{x-top:.5f}" for x in EX[:8]))
print(f"slopes at X = {sl[0]:.5f}, {sl[1]:.5f} Ha bohr")
dX = scan[40, 4] - gap
print(f"E5(X) - E5(kappa0) = {dX:.6f} Ha = {dX*eV:.4f} eV")
dd = GX[:, None] - GX[None]
VA4 = 0.005
HA = HX + 1j * shell_values(dd, {4: VA4}) * np.sin(np.pi * dd.sum(-1) / 4)
EA, UA = eigh(HA, subset_by_index=[0, 6])
slA = np.abs(UA[:, 4])**2 @ qx
assert np.abs(I @ HA - HA @ I).max() > 1e-3
assert EA[5] - EA[4] > 1e-3 and abs(slA) < 1e-8
print(f"with VA4 = {VA4} Ha: X splitting {EA[5]-EA[4]:.5f} Ha, |slope| {abs(slA):.5f} Ha bohr")

# six-wave model: closed form versus numerical minimisation
def six(dl):
    e1, e2 = u * (1 - dl)**2, u * (2 + dl * dl) + FF[8]
    D = (e2 - e1) / 2
    R = np.sqrt(D * D + 2 * FF[3]**2)
    return e1, e2, D, R, (1 - D / R) / 2, (e1 + e2) / 2 + R
G6 = gset(X, 2)
assert len(G6) == 6
dl = brentq(lambda x: six(x)[4] - x, 0, 0.5, xtol=1e-13)
k6, E6 = min5(G6, vmat(G6), 0.6, 0.99, 1e-9)
assert abs(1 - dl - k6) < 1e-6 and abs(six(dl)[5] - E6) < 1e-10
print(f"six-wave coupling sqrt2*V3 = {np.sqrt(2)*FF[3]:.5f} Ha")
for x in (0.0, six(0.0)[4], six(six(0.0)[4])[4], dl):
    print("delta %.4f: e1 %.5f e2 %.5f D %.5f R %.5f Ha, w %.4f, E %.5f Ha" % ((x,) + six(x)))
print(f"six-wave kappa0 = {1-dl:.4f}")

# convergence, variational lowering, wedge sampling
prev, res = np.inf, {}
for cut in (11, 20, 36, 59, 76):
    Gc = gset([0, 0, 0], cut)
    Vc = vmat(Gc)
    x, em = min5(Gc, Vc)
    t = low([0, 0, 0], Gc, Vc, 4)[3]
    fix = low([.85, 0, 0], Gc, Vc, 5)[4]
    assert fix < prev
    prev, res[cut] = fix, (x, em - t)
    print(f"N<={cut}: {len(Gc)} waves, kappa0 = {x:.4f}, gap = {em-t:.6f} Ha")
    if cut == 36:
        cnt = 0
        for i in range(11):
            for j in range(i + 1):
                for l in range(j + 1):
                    if i + j + l <= 15:
                        w = low(np.array([i, j, l]) / 10, Gc, Vc, 5)
                        assert w[3] <= t + 1e-10 and w[4] >= em - 1e-10
                        cnt += 1
        print(f"wedge mesh (step 0.1 g, N<=36): {cnt} points, none beats these extrema")
assert abs(res[76][0] - k0) < 2e-3 and abs(res[76][1] - gap) < 1e-4
print("checks complete")
```

Running it gives:

```
a = 10.26121 bohr, cell volume = 270.107 bohr^3
g = 0.612324 1/bohr, u = 0.187470 Ha
V3, V8, V11 = -0.1050 0.0200 0.0400 Ha
shell N:count = 0:1 3:8 4:6 8:12 11:24 12:8 16:6 19:24 20:24
basis N<=59: 531 waves; valence top = 0.384299 Ha (zero below)
Gamma 1-8 (Ha): -0.46353 -0.00000 0.00000 0.00000 0.12584 0.12584 0.12584 0.14294
L 1-8 (Ha): -0.37615 -0.27069 -0.04604 -0.04604 0.06894 0.14635 0.14635 0.29309
kappa = 0.000: E4, E5, E6 = -0.00000 0.12584 0.12584 Ha
kappa = 0.100: E4, E5, E6 = -0.00621 0.11963 0.13456 Ha
kappa = 0.200: E4, E5, E6 = -0.02101 0.10476 0.15684 Ha
kappa = 0.300: E4, E5, E6 = -0.03876 0.08705 0.18456 Ha
kappa = 0.400: E4, E5, E6 = -0.05630 0.06993 0.15912 Ha
kappa = 0.500: E4, E5, E6 = -0.07216 0.05506 0.12814 Ha
kappa = 0.600: E4, E5, E6 = -0.08564 0.04328 0.09991 Ha
kappa = 0.700: E4, E5, E6 = -0.09638 0.03507 0.07621 Ha
kappa = 0.750: E4, E5, E6 = -0.10065 0.03241 0.06622 Ha
kappa = 0.800: E4, E5, E6 = -0.10417 0.03076 0.05748 Ha
kappa = 0.850: E4, E5, E6 = -0.10691 0.03015 0.05000 Ha
kappa = 0.900: E4, E5, E6 = -0.10888 0.03061 0.04375 Ha
kappa = 0.950: E4, E5, E6 = -0.11006 0.03217 0.03871 Ha
kappa = 1.000: E4, E5, E6 = -0.11045 0.03486 0.03486 Ha
dE5/dk at kappa=0.7: formula -0.103005, difference -0.103005 Ha bohr
kappa0 = 0.8537 (root), 0.8537 (direct); k0 = 0.52272 1/bohr
indirect gap = 0.030143 Ha = 0.8202 eV
direct gap at Gamma = 0.125844 Ha = 3.4244 eV
weights: G=0 0.1358, four (-1,+-1,+-1) 0.7968
glide eigenvalue = 1.0000, <h> = -0.8537
m_l = 0.8733 m_e (k.p), 0.8733 m_e (difference)
m_t = 0.1844 m_e (k.p), 0.1844 m_e (difference)
X basis 468 waves; X 1-8 (Ha): -0.30622 -0.30622 -0.11045 -0.11045 0.03486 0.03486 0.44554 0.44554
slopes at X = -0.10670, 0.10670 Ha bohr
E5(X) - E5(kappa0) = 0.004719 Ha = 0.1284 eV
with VA4 = 0.005 Ha: X splitting 0.01178 Ha, |slope| 0.00000 Ha bohr
six-wave coupling sqrt2*V3 = -0.14849 Ha
delta 0.0000: e1 0.18747 e2 0.39494 D 0.10374 R 0.18114 Ha, w 0.2137, E 0.47234 Ha
delta 0.2137: e1 0.11592 e2 0.40350 D 0.14379 R 0.20670 Ha, w 0.1522, E 0.46641 Ha
delta 0.1522: e1 0.13475 e2 0.39928 D 0.13226 R 0.19886 Ha, w 0.1674, E 0.46587 Ha
delta 0.1643: e1 0.13093 e2 0.40000 D 0.13453 R 0.20037 Ha, w 0.1643, E 0.46584 Ha
six-wave kappa0 = 0.8357
N<=11: 51 waves, kappa0 = 0.8523, gap = 0.039909 Ha
N<=20: 113 waves, kappa0 = 0.8527, gap = 0.030266 Ha
N<=36: 259 waves, kappa0 = 0.8537, gap = 0.030146 Ha
wedge mesh (step 0.1 g, N<=36): 152 points, none beats these extrema
N<=59: 531 waves, kappa0 = 0.8537, gap = 0.030143 Ha
N<=76: 725 waves, kappa0 = 0.8537, gap = 0.030143 Ha
checks complete
```
